# Flatband capacitance of a 4H-SiC MOS capacitor: test program

```python
"""Flatband capacitance of an MOS capacitor on n-type 4H-SiC.
Result under test: C_FB = C_ox*C_s/(C_ox+C_s), C_s = eps_s/L_D,
L_D = sqrt(eps_s*V_T/(q*N)), V_T = kT/q.
C_ox: oxide capacitance per area; N: ionized donor density;
psi: potential relative to the bulk; V: gate voltage from flatband.
Internal units: cm, V, C, F. The independent side solves the nonlinear
Poisson equation and differentiates the gate charge numerically."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0 / 100.0          # F/cm
T = 300.0
VT = const.k * T / q
N = 1e16                                # cm^-3
t_ox = 50e-7                            # cm
k_ox, k_s = 3.9, 9.7
eps_ox, eps_s = k_ox * eps0, k_s * eps0
C_ox = eps_ox / t_ox


def debye(eps, vt, density):
    return np.sqrt(eps * vt / (q * density))


def ratio(C_semiconductor):
    return C_semiconductor / (C_ox + C_semiconductor)


L = debye(eps_s, VT, N)
C_s = eps_s / L
c = ratio(C_s)
C_FB = c * C_ox

# Finite-volume Poisson solver; potential is zero at 15 Debye lengths.
per_L = 400
x = np.arange(15 * per_L) * L / per_L
h = x[1] - x[0]


def no_charge(s):
    return 0.0


def solve(V, rho, sigma=no_charge):
    """Return gate charge per area and potential at gate voltage V."""
    psi = np.zeros_like(x)
    d = 1e-5
    g = eps_s / h
    for _ in range(100):
        r = rho(psi)
        dr = (rho(psi + d) - rho(psi - d)) / (2 * d)
        right = np.append(psi[1:], 0.0)
        res = np.empty_like(psi)
        res[1:] = g * (psi[:-1] - 2 * psi[1:] + right[1:]) + h * r[1:]
        res[0] = (C_ox * (V - psi[0]) + sigma(psi[0])
                  + g * (psi[1] - psi[0]) + h * r[0] / 2)
        ab = np.zeros((3, len(x)))
        ab[0, 1:] = g
        ab[2, :-1] = g
        ab[1] = -2 * g + h * dr
        dsig = (sigma(psi[0] + d) - sigma(psi[0] - d)) / (2 * d)
        ab[1, 0] = -C_ox - g + h * dr[0] / 2 + dsig
        step = solve_banded((1, 1), ab, -res)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-9:
            return C_ox * (V - psi[0]), psi
    raise RuntimeError("Poisson iteration did not converge")


def numeric_ratio(rho, sigma=no_charge, V0=0.0, dv=2e-4):
    up = solve(V0 + dv, rho, sigma)[0]
    down = solve(V0 - dv, rho, sigma)[0]
    return (up - down) / (2 * dv * C_ox)


def rho_full(psi):
    return q * N * (1 - np.exp(psi / VT))


# Flatband capacitance and the decay length of the small signal.
c_num = numeric_ratio(rho_full)
assert abs(c_num - c) < 1e-5
difference = solve(2e-4, rho_full)[1] - solve(-2e-4, rho_full)[1]
decay = difference[per_L] / difference[0]
assert abs(decay - np.exp(-1)) < 1e-4

# First integral at large depletion and at accumulation.
for V in (-1.0, 0.3):
    Qg, psi = solve(V, rho_full)
    u = psi[0] / VT
    Q_formula = np.sign(u) * np.sqrt(2) * C_s * VT * np.sqrt(np.exp(u) - u - 1)
    assert abs(Qg / Q_formula - 1) < 1e-3

# Slope of the capacitance curve at flatband.
slope = c * (1 - c)**2 / (3 * VT)
dv = 5e-3
slope_num = (solve(dv, rho_full)[0] - 2 * solve(0.0, rho_full)[0]
             + solve(-dv, rho_full)[0]) / (dv**2 * C_ox)
assert abs(slope_num / slope - 1) < 1e-2

# Finite test signal: chord capacitance for 50 mV peak amplitude.
c_signal = numeric_ratio(rho_full, dv=0.05)

# Fixed oxide charge shifts flatband but not its capacitance.
Q_fixed = q * 1e12
V_shift = -Q_fixed / C_ox
c_fixed = numeric_ratio(rho_full, lambda s: Q_fixed, V0=V_shift)
assert abs(c_fixed - c) < 1e-5
F_ox = Q_fixed / eps_ox

# Conduction-band density of states from rough masses, three valleys.
masses = (0.58, 0.31, 0.33)             # last one is along the c axis
m_dos = np.prod(masses)**(1 / 3)
Nc = 3 * 2 * (m_dos * const.m_e * const.k * T
              / (2 * np.pi * const.hbar**2))**1.5 * 1e-6

# Incomplete ionization: equal nitrogen populations on two sites.
levels = np.array([0.060, 0.110])       # eV below the band edge
sites = np.array([N / 2, N / 2])
n_half = Nc / 2 * np.exp(-levels / VT)


def ionized(n):
    return sum(Ni / (1 + n / n1) for Ni, n1 in zip(sites, n_half))


n0 = brentq(lambda n: (ionized(n) - n) / N, 0.1 * N, N, xtol=1.0, rtol=1e-14)
fractions = 1 / (1 + n0 / n_half)
N_screen = n0 + np.sum(sites * fractions * (1 - fractions))
c_follow = ratio(eps_s / debye(eps_s, VT, N_screen))
c_frozen = ratio(eps_s / debye(eps_s, VT, n0))


def rho_follow(psi):
    n = n0 * np.exp(psi / VT)
    return q * (ionized(n) - n)


def rho_frozen(psi):
    return q * (ionized(n0) - n0 * np.exp(psi / VT))


assert abs(numeric_ratio(rho_follow) - c_follow) < 1e-5
assert abs(numeric_ratio(rho_frozen) - c_frozen) < 1e-5

# Interface traps with Fermi occupation, uniform in energy.
Dit = 1e12                              # cm^-2 eV^-1
E_edge = VT * np.log(Nc / N)            # band edge above Fermi level, eV
C_it = q * Dit
c_traps = ratio(C_s + C_it)


def occupied(s):
    low = np.logaddexp(0, (s - E_edge + 1.6) / VT)
    high = np.logaddexp(0, (s - E_edge) / VT)
    return Dit * VT * (low - high)


def trap_charge(s):
    return -q * (occupied(s) - occupied(0.0))


# The band edge cuts off a small thermal tail, hence the tolerance.
assert abs(numeric_ratio(rho_full, trap_charge) - c_traps) < 1e-3

# Electron waves vanish at the oxide: thermal average of 2*sin(kx)^2.
a = const.hbar**2 / (2 * masses[2] * const.m_e * const.k * T) * 1e4  # cm^2
for y in (0.3, 1.0, 2.0):               # distance in units of sqrt(a)
    top = quad(lambda k: np.exp(-k * k) * 2 * np.sin(k * y)**2, 0, 8)[0]
    bottom = quad(lambda k: np.exp(-k * k), 0, 8)[0]
    assert abs(top / bottom - (1 - np.exp(-y * y))) < 1e-8
dead = np.sqrt(np.pi * a) / 2
missing = quad(lambda y: np.exp(-y * y), 0, 8)[0] * np.sqrt(a)
assert abs(missing / dead - 1) < 1e-8
c_dead = ratio(eps_s / (L + dead))
wall = 1 - np.exp(-x**2 / a)
c_wall = numeric_ratio(lambda p: q * N * wall * (1 - np.exp(p / VT)))
# Terms of second order in dead/L are dropped in the estimate.
assert abs(c_wall - c_dead) < 2e-3

# Weak degeneracy from the Fermi integral and its logarithmic slope.


def fermi_density(eta):
    f = lambda t: 4 / np.sqrt(np.pi) * t * t / (1 + np.exp(t * t - eta))
    return quad(f, 0, 8, epsabs=0, epsrel=1e-11)[0]


eta0 = np.log(N / Nc)
log_slope = (np.log(fermi_density(eta0 + 0.01))
             - np.log(fermi_density(eta0 - 0.01))) / 0.02
degeneracy = 1 - N / (2**1.5 * Nc)
assert abs(log_slope - degeneracy) < 1e-6
c_degenerate = ratio(eps_s / debye(eps_s, VT, N * degeneracy))

# Holes, permittivity along the c axis, and temperature of use.
Eg, Nv = 3.26, 2.5e19
log_holes = np.log10(Nc * Nv / N**2) - Eg / VT / np.log(10)
assert log_holes < -20
k_axis = 10.0
c_axis = ratio(k_axis * eps0 / debye(k_axis * eps0, VT, N))
T_hot = 450.0
VT_hot = const.k * T_hot / q
L_hot = debye(eps_s, VT_hot, N)
c_hot = ratio(eps_s / L_hot)
c_hot_num = numeric_ratio(lambda p: q * N * (1 - np.exp(p / VT_hot)))
assert abs(c_hot_num - c_hot) < 2e-5

assert abs(c - 0.77) < 0.005
diameter = 300e-4
area = np.pi * diameter**2 / 4

print(f"Temperature: {T:.0f} K; thermal voltage: {VT*1e3:.3f} mV")
print(f"Donor density: {N:.1e} cm^-3; oxide: {t_ox*1e7:.0f} nm")
print(f"Relative permittivity: oxide {k_ox}, SiC {k_s}")
print(f"Permittivity: oxide {eps_ox:.4e}, SiC {eps_s:.4e} F/cm")
print(f"Debye length: {L*1e7:.2f} nm")
print(f"Oxide capacitance: {C_ox*1e9:.2f} nF/cm^2")
print(f"Semiconductor flatband capacitance: {C_s*1e9:.1f} nF/cm^2")
print(f"C_ox/C_s: {C_ox/C_s:.4f}")
print(f"Flatband capacitance: {C_FB*1e9:.2f} nF/cm^2")
print(f"C_FB/C_ox, formula: {c:.5f}")
print(f"C_FB/C_ox, Poisson solution: {c_num:.5f}")
print(f"Signal left at one Debye length: {decay:.4f}")
print(f"Pad diameter: {diameter*1e4:.0f} um; area: {area:.3e} cm^2")
print(f"Pad: C_ox {C_ox*area*1e12:.2f} pF, C_FB {C_FB*area*1e12:.2f} pF")
print(f"Slope of C/C_ox at flatband: {slope:.4f} per V")
print(f"Same slope, Poisson solution: {slope_num:.4f} per V")
print(f"Voltage error for 0.01 error in C/C_ox: {10/slope:.1f} mV")
print("Sizes of neglected effects (each alone):")
print(f"Masses: {masses} m_e; Nc: {Nc:.3e} cm^-3")
print(f"Donor levels: {levels[0]*1e3:.0f}, {levels[1]*1e3:.0f} meV")
print(f"Ionized fractions: {fractions[0]:.4f}, {fractions[1]:.4f}")
print(f"Mean ionized fraction: {n0/N:.4f}")
print(f"Screening density/N, donors follow: {N_screen/N:.5f}")
print(f"C_FB/C_ox, donors follow: {c_follow:.5f}")
print(f"C_FB/C_ox, donors frozen: {c_frozen:.5f}")
print(f"Band edge above Fermi level: {E_edge:.3f} eV")
print(f"Trap density: {Dit:.1e} cm^-2 eV^-1")
print(f"Trap capacitance: {C_it*1e9:.1f} nF/cm^2")
print(f"C_FB/C_ox, all traps follow: {c_traps:.4f}")
print(f"Quantum dead layer: {dead*1e7:.2f} nm")
print(f"C_FB/C_ox, dead-layer estimate: {c_dead:.4f}")
print(f"C_FB/C_ox, wall profile in Poisson: {c_wall:.4f}")
print(f"C_FB/C_ox, SiC permittivity {k_axis:.1f}: {c_axis:.4f}")
print(f"Degeneracy factor on screening density: {degeneracy:.6f}")
print(f"C_FB/C_ox, weak degeneracy: {c_degenerate:.5f}")
print(f"Gap: {Eg} eV; Nv: {Nv:.1e} cm^-3")
print(f"log10(hole density/electron density): {log_holes:.0f}")
print(f"C/C_ox, 50 mV peak signal (chord): {c_signal:.5f}")
print(f"Debye length at {T_hot:.0f} K: {L_hot*1e7:.2f} nm")
print(f"C_FB/C_ox at {T_hot:.0f} K: {c_hot:.4f}")
print(f"Fixed charge density: {Q_fixed/q:.1e} cm^-2")
print(f"Flatband shift from fixed charge: {V_shift:.2f} V")
print(f"Oxide field at that flatband: {F_ox/1e6:.3f} MV/cm")
print(f"C_FB/C_ox with fixed charge: {c_fixed:.5f}")
print("checks complete")
```

It prints:

```
Temperature: 300 K; thermal voltage: 25.852 mV
Donor density: 1.0e+16 cm^-3; oxide: 50 nm
Relative permittivity: oxide 3.9, SiC 9.7
Permittivity: oxide 3.4531e-13, SiC 8.5886e-13 F/cm
Debye length: 37.23 nm
Oxide capacitance: 69.06 nF/cm^2
Semiconductor flatband capacitance: 230.7 nF/cm^2
C_ox/C_s: 0.2993
Flatband capacitance: 53.15 nF/cm^2
C_FB/C_ox, formula: 0.76962
C_FB/C_ox, Poisson solution: 0.76962
Signal left at one Debye length: 0.3679
Pad diameter: 300 um; area: 7.069e-04 cm^2
Pad: C_ox 48.82 pF, C_FB 37.57 pF
Slope of C/C_ox at flatband: 0.5267 per V
Same slope, Poisson solution: 0.5267 per V
Voltage error for 0.01 error in C/C_ox: 19.0 mV
Sizes of neglected effects (each alone):
Masses: (0.58, 0.31, 0.33) m_e; Nc: 1.834e+19 cm^-3
Donor levels: 60, 110 meV
Ionized fractions: 0.9894, 0.9313
Mean ionized fraction: 0.9604
Screening density/N, donors follow: 0.99758
C_FB/C_ox, donors follow: 0.76940
C_FB/C_ox, donors frozen: 0.76601
Band edge above Fermi level: 0.194 eV
Trap density: 1.0e+12 cm^-2 eV^-1
Trap capacitance: 160.2 nF/cm^2
C_FB/C_ox, all traps follow: 0.8499
Quantum dead layer: 1.87 nm
C_FB/C_ox, dead-layer estimate: 0.7608
C_FB/C_ox, wall profile in Poisson: 0.7609
C_FB/C_ox, SiC permittivity 10.0: 0.7723
Degeneracy factor on screening density: 0.999807
C_FB/C_ox, weak degeneracy: 0.76960
Gap: 3.26 eV; Nv: 2.5e+19 cm^-3
log10(hole density/electron density): -48
C/C_ox, 50 mV peak signal (chord): 0.76909
Debye length at 450 K: 45.59 nm
C_FB/C_ox at 450 K: 0.7317
Fixed charge density: 1.0e+12 cm^-2
Flatband shift from fixed charge: -2.32 V
Oxide field at that flatband: 0.464 MV/cm
C_FB/C_ox with fixed charge: 0.76962
checks complete
```
